# When a Screened Wannier Exciton Loses Its Last Bound State: a numerical check

```python
# Result under test: the potential -exp(-r/lam)/r (exciton atomic units) has a
# bound state only if lam exceeds about 0.84 exciton Bohr radii a_X.
# Symbols: x = r/lam, g = 2*lam/a_X, w(x) = exp(-x)/x,
# E = -k^2/(2 lam^2) in exciton Hartree; u = r*psi obeys u'' = (k^2 - g w) u.
# The second half applies this to an n-type ZnO film with free-electron screening.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, dblquad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit, eval_genlaguerre

X_START, X_END = 1e-4, 30.0


def gauss(a, b, n):
    t, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (t + 1) / 2, w * (b - a) / 2


def integrate_out(g, k=0.0, l=0, dense=False):
    """Regular radial solution, scaled so that u(X_START) is about 1."""
    a = g / (2 * (l + 1))
    start = [1 - a * X_START, ((l + 1) - (l + 2) * a * X_START) / X_START]

    def rhs(x, y):
        return [y[1], (l * (l + 1) / x**2 + k * k - g * np.exp(-x) / x) * y[0]]
    return solve_ivp(rhs, (X_START, X_END), start, method="DOP853",
                     rtol=1e-11, atol=1e-10, dense_output=dense)


def mismatch(g, k=0.0, l=0):
    """Zero when the solution joins the decaying (or flat) outer solution."""
    u, du = integrate_out(g, k, l).y[:, -1]
    return (du + k * u + l * u / X_END) * X_START


# ---- critical screening length by shooting -------------------------------
g_c = brentq(mismatch, 1.2, 2.2, xtol=1e-11)
lam_c = g_c / 2
assert all(mismatch(g) > 0 for g in np.linspace(0.1, 1.65, 8))
lam_2s = brentq(mismatch, 5.5, 7.5) / 2
lam_2p = brentq(lambda g: mismatch(g, l=1), 8.0, 10.0) / 2
assert all(mismatch(g, l=1) > 0 for g in np.linspace(0.1, 8.0, 8))
assert lam_c < lam_2s < lam_2p
slopes = {lam: mismatch(2 * lam) for lam in (0.80, 0.88)}
assert slopes[0.80] > 0 > slopes[0.88]

# ---- analytic bounds, each integral checked by quadrature ------------------
upper = 3 / (16 * np.log(5 / 4))
kin = quad(lambda x: (1.5 * np.exp(-1.5 * x))**2, 0, 40)[0]
pot = quad(lambda x: np.exp(-x) / x * (1 - np.exp(-1.5 * x))**2, 0, 40)[0]
assert abs(kin / pot / 2 - upper) < 1e-7
sum_inverse_squares = 2 * np.log(2) - 1
double = 2 * dblquad(lambda x, z: x * np.exp(-x) * np.exp(-z) / z,
                     0, 40, 0, lambda z: z)[0]
assert abs(double - sum_inverse_squares) < 1e-6
lower = 1 / (2 * np.sqrt(sum_inverse_squares))
assert lower < lam_c < upper


# ---- independent road: zero-energy equation in momentum space --------------
def strength(primitive, free=lambda p: np.ones_like(p), n=80):
    """Largest eigenvalue 1/g; primitive(Q) = integral of q/(q^2+K) to Q."""
    t, w = gauss(0, 1, n)
    p = t / (1 - t)
    root = np.sqrt(w / (1 - t)**2 * free(p)) / p
    P, R = np.meshgrid(p, p)
    kernel = (primitive(P + R) - primitive(abs(P - R))) / np.pi
    return np.linalg.eigvalsh(root[:, None] * kernel * root[None, :])[-1]


def yukawa_primitive(Q):
    return 0.5 * np.log(Q * Q + 1)


lam_momentum = 0.5 / strength(yukawa_primitive, n=200)
assert abs(lam_momentum - lam_c) < 5e-5


# ---- energies from a Sturmian basis, checked by shooting --------------------
def ground_energy(lam, size=30):
    z, w = np.polynomial.laguerre.laggauss(64)
    order = np.arange(size)
    best = np.inf
    for beta in (0.3, 0.5, 0.8, 1.0):
        L = np.array([eval_genlaguerre(n, 1, z) for n in order])
        S = (L * (w * z**2)) @ L.T / (2 * beta)
        s = 1 + 1 / (2 * beta * lam)
        Ls = np.array([eval_genlaguerre(n, 1, z / s) for n in order])
        V = -(Ls * (w * z)) @ Ls.T / s**2
        H = np.diag(beta * (order + 1.0)**2) - beta**2 / 2 * S + V
        best = min(best, eigh(H, S, eigvals_only=True)[0])
    return best


assert abs(ground_energy(1e9) + 0.5) < 1e-7
assert ground_energy(0.80) > 0
table = {lam: ground_energy(lam) for lam in (0.9, 1.0, 2.0, 5.0, 10.0)}
for lam in (0.9, 1.0, 2.0, 5.0):
    k0 = lam * np.sqrt(-2 * table[lam])
    k = brentq(lambda q: mismatch(2 * lam, q), 0.97 * k0, 1.03 * k0, xtol=1e-12)
    assert abs(-k * k / (2 * lam**2) - table[lam]) < 1e-6

# ---- threshold law k = (g - g_c) * I ----------------------------------------
sol = integrate_out(g_c, dense=True)
xs, ws = gauss(X_START, X_END, 300)
I_thr = np.sum(ws * np.exp(-xs) / xs * (sol.sol(xs)[0] / sol.y[0, -1])**2)


def k_over_dg(dg):
    return brentq(lambda q: mismatch(g_c + dg, q),
                  0.2 * I_thr * dg, 3 * I_thr * dg, xtol=1e-12) / dg


assert abs(2 * k_over_dg(0.01) - k_over_dg(0.02) - I_thr) < 1e-3

# ---- ZnO film: rough typical parameters --------------------------------------
HA = const.physical_constants["Hartree energy in eV"][0]
A0_NM = const.physical_constants["Bohr radius"][0] * 1e9
PER_CM3 = 1 / (A0_NM * 1e-7)**3
T = 300.0
kT = const.k * T / const.e / HA
EPS, EPS_INF, M_E, M_H = 8.5, 3.7, 0.28, 0.6
E_LO, MOBILITY = 0.072, 30.0             # eV, cm2/Vs
N_LIGHT, N_TCO = 1e17, 5e20              # cm^-3


def reduced(me):
    return me * M_H / (me + M_H)


def gas(eta, eps=EPS, me=M_E):
    """Density and screening length (atomic units), eta = chem. pot./kT."""
    s, w = gauss(0, np.sqrt(max(eta, 0) + 40), 300)
    f = expit(eta - s * s)
    kth = np.sqrt(2 * me * kT)
    density = kth**3 / np.pi**2 * np.sum(w * s * s * f)
    dn_dmu = me * kth / np.pi**2 * np.sum(w * f)
    return density, np.sqrt(eps / (4 * np.pi * dn_dmu))


h = 1e-3
slope = (gas(0.5 + h)[0] - gas(0.5 - h)[0]) / (2 * h * kT)
assert abs(gas(0.5)[1]**-2 / (4 * np.pi / EPS * slope) - 1) < 1e-5
n_low, l_low = gas(-8.0)
assert abs(l_low / np.sqrt(EPS * kT / (4 * np.pi * n_low)) - 1) < 1e-3
n_high, l_high = gas(60.0)
kf = (3 * np.pi**2 * n_high)**(1 / 3)
assert abs(l_high / np.sqrt(np.pi * EPS / (4 * M_E * kf)) - 1) < 1e-3


def static_response(q, eta):
    """Static free-electron response at q over its q=0 value (thermal units)."""
    s, w = gauss(0, np.sqrt(max(eta, 0) + 40), 300)
    f = expit(eta - s * s)
    weight = w * 2 * s * f * (1 - f)
    q = np.atleast_1d(q)[:, None]
    L = (0.5 * (s * s - q * q / 4) * np.log(abs((2 * s + q) / (2 * s - q)))
         + q * s / 2)
    return (L @ weight) / q[:, 0] / (s @ weight)


# check against the defining sum over occupied and empty states
s1, w1 = gauss(0, 9, 240)
c1, v1 = gauss(-1, 1, 200)
gap = 1.3**2 + 2 * 1.3 * s1[:, None] * c1
f1 = expit(0.5 - s1**2)
diff = (f1[:, None] - expit(0.5 - s1[:, None]**2 - gap)) / gap
direct = (w1 * s1**2) @ diff @ v1 / np.sum(w1 * s1**2 * 2 * f1 * (1 - f1))
assert abs(direct - static_response(1.3, 0.5)[0]) < 1e-4


def excess(eta, eps=EPS, me=M_E, rpa=False, block=False, n=80, nq=600):
    """Positive when the exciton is bound below the band edge at this filling."""
    lam = gas(eta, eps, me)[1]
    scale = np.sqrt(2 * me * kT) * lam
    primitive = yukawa_primitive
    if rpa:
        q = 60 * np.linspace(0.002, 1, nq)**2
        K = static_response(q / scale, eta)
        D = CubicSpline(q, q * (1 - K) / ((q * q + K) * (q * q + 1)))
        D = D.antiderivative()

        def primitive(Q):
            return yukawa_primitive(Q) + D(np.clip(Q, q[0], q[-1]))

    def free(p):
        return expit((p / scale)**2 - eta) if block else np.ones_like(p)
    return 2 * lam * reduced(me) / eps * strength(primitive, free, n) - 1


def critical(**options):
    eta = brentq(lambda e: excess(e, **options), -4, 30, xtol=1e-7)
    return eta, gas(eta, options.get("eps", EPS), options.get("me", M_E))[0]


def filling(n_cm3):
    return brentq(lambda e: np.log(gas(e)[0] * PER_CM3 / n_cm3), -20, 80)


mu = reduced(M_E)
a_x = EPS / mu
ry_x = mu / EPS**2 * HA / 2
lam_film = lam_c * a_x
eta_c, n_c = critical()
assert abs(gas(eta_c)[1] / lam_film - 1) < 1e-3
n_debye = EPS * kT / (4 * np.pi * lam_film**2)
n_zero = (np.pi * EPS / (4 * M_E * lam_film**2))**3 / (3 * np.pi**2)
n_rpa = critical(rpa=True)[1]
n_both = critical(rpa=True, block=True)[1]
n_fine = critical(rpa=True, block=True, n=160, nq=1200)[1]
shift = 100 * (n_fine / n_both - 1)
assert abs(shift) < 1.0
n_inf = critical(eps=EPS_INF)[1]
n_mass = critical(me=1.1 * M_E)[1]
plasmon = np.sqrt(4 * np.pi * n_c / (EPS * M_E)) * HA
tau = M_E * const.m_e * MOBILITY * 1e-4 / const.e
width = const.hbar / tau / const.e
lam_light = gas(filling(N_LIGHT))[1]
lam_tco = gas(filling(N_TCO))[1]
bind_light = -2 * ground_energy(lam_light / a_x) * ry_x
assert lam_light > lam_film > lam_tco

print(f"critical g = {g_c:.6f}")
print(f"critical length, shooting = {lam_c:.5f} a_X")
print(f"critical length, momentum space = {lam_momentum:.5f} a_X")
print(f"inverse critical length = {1/lam_c:.5f} 1/a_X")
print(f"analytic lower bound = {lower:.5f} a_X")
print(f"analytic upper bound = {upper:.5f} a_X")
print(f"2s threshold = {lam_2s:.4f} a_X, 2p threshold = {lam_2p:.4f} a_X")
for lam, value in slopes.items():
    print(f"final slope, u'(0)=1, lam {lam:.2f} a_X = {value:.5f}")
for lam, energy in table.items():
    print(f"binding at lam {lam:.1f} a_X = {-2*energy:.6f} exciton Ry")
print(f"threshold integral I = {I_thr:.5f}")
print(f"k/(g-g_c) at g-g_c = 0.01: {k_over_dg(0.01):.5f}")
print(f"ZnO inputs (rough): eps {EPS}, eps_inf {EPS_INF}")
print(f"masses: electron {M_E}, hole {M_H}, reduced {mu:.4f} m_e")
print(f"temperature = {T:.0f} K, kT = {kT*HA:.5f} eV")
print(f"exciton Bohr radius = {a_x*A0_NM:.3f} nm")
print(f"exciton Rydberg = {ry_x:.4f} eV")
print(f"critical length = {lam_film*A0_NM:.3f} nm"
      f" = {lam_film*A0_NM*10:.2f} angstrom")
print(f"critical density, Yukawa 300 K = {n_c*PER_CM3:.3e} cm^-3")
print(f"chemical potential / kT there = {eta_c:.3f}")
print(f"occupation of lowest state there = {expit(eta_c):.3f}")
print(f"Debye-formula density = {n_debye*PER_CM3:.3e} cm^-3")
print(f"zero-temperature density = {n_zero*PER_CM3:.3e} cm^-3")
print(f"density with RPA screening = {n_rpa*PER_CM3:.3e} cm^-3")
print(f"density with RPA and blocking = {n_both*PER_CM3:.3e} cm^-3")
print(f"shift of the last on a finer mesh = {shift:.4f} percent")
print(f"Yukawa density with eps_inf = {n_inf*PER_CM3:.3e} cm^-3")
print(f"exciton Rydberg with eps_inf = {mu/EPS_INF**2*HA/2:.4f} eV")
print(f"Yukawa density, electron mass +10% = {n_mass*PER_CM3:.3e} cm^-3")
print(f"LO phonon energy (rough input) = {E_LO:.3f} eV")
print(f"bare plasmon energy (static eps) at critical density = {plasmon:.4f} eV")
print(f"mobility (rough input) = {MOBILITY:.0f} cm2/Vs")
print(f"scattering width hbar/tau = {width:.4f} eV")
print(f"light doping {N_LIGHT:.0e} cm^-3: lam = {lam_light*A0_NM:.3f} nm")
print(f"  lam/a_X = {lam_light/a_x:.3f}, binding = {bind_light:.4f} eV")
print(f"conductor {N_TCO:.0e} cm^-3: lam = {lam_tco*A0_NM:.3f} nm")
print(f"  lam/a_X = {lam_tco/a_x:.3f}")
print("all good")
```

Running it gives:

```
critical g = 1.679808
critical length, shooting = 0.83990 a_X
critical length, momentum space = 0.83990 a_X
inverse critical length = 1.19061 1/a_X
analytic lower bound = 0.80447 a_X
analytic upper bound = 0.84027 a_X
2s threshold = 3.2236 a_X, 2p threshold = 4.5410 a_X
final slope, u'(0)=1, lam 0.80 a_X = 0.02370
final slope, u'(0)=1, lam 0.88 a_X = -0.02208
binding at lam 0.9 a_X = 0.003515 exciton Ry
binding at lam 1.0 a_X = 0.020572 exciton Ry
binding at lam 2.0 a_X = 0.296234 exciton Ry
binding at lam 5.0 a_X = 0.653617 exciton Ry
binding at lam 10.0 a_X = 0.814116 exciton Ry
threshold integral I = 0.44124
k/(g-g_c) at g-g_c = 0.01: 0.44147
ZnO inputs (rough): eps 8.5, eps_inf 3.7
masses: electron 0.28, hole 0.6, reduced 0.1909 m_e
temperature = 300 K, kT = 0.02585 eV
exciton Bohr radius = 2.356 nm
exciton Rydberg = 0.0360 eV
critical length = 1.979 nm = 19.79 angstrom
critical density, Yukawa 300 K = 4.342e+18 cm^-3
chemical potential / kT there = 0.561
occupation of lowest state there = 0.637
Debye-formula density = 3.101e+18 cm^-3
zero-temperature density = 1.130e+18 cm^-3
density with RPA screening = 5.034e+18 cm^-3
density with RPA and blocking = 2.183e+18 cm^-3
shift of the last on a finer mesh = -0.0004 percent
Yukawa density with eps_inf = 1.792e+19 cm^-3
exciton Rydberg with eps_inf = 0.1897 eV
Yukawa density, electron mass +10% = 4.906e+18 cm^-3
LO phonon energy (rough input) = 0.072 eV
bare plasmon energy (static eps) at critical density = 0.0502 eV
mobility (rough input) = 30 cm2/Vs
scattering width hbar/tau = 0.1378 eV
light doping 1e+17 cm^-3: lam = 11.072 nm
  lam/a_X = 4.699, binding = 0.0228 eV
conductor 5e+20 cm^-3: lam = 0.717 nm
  lam/a_X = 0.304
all good
```
